Field-induced cooling of antiferroelectric films in the two-sublattice Landau model

**Definitions and conventions**

An antiferroelectric film is described here by two sublattice polarisations, Pa and Pb, along one axis normal to the film. Each is a contribution to the total polarisation P = Pa + Pb. The field E is the field inside the film, not the applied voltage divided by the thickness of the whole stack. The free energy per volume that depends on polarisation is

G = (a/2)(Pa² + Pb²) + g Pa Pb + (b/4)(Pa⁴ + Pb⁴) − E(Pa + Pb),

a = a0(T − T0).

The constants a0, g and b are positive, and g and b do not depend on temperature. Positive g favours antiparallel sublattices. This is a mean-field model of a uniform film, without domains or fluctuations. The remaining degrees of freedom, mainly lattice vibrations, have a constant heat capacity C per volume. The summed squares are written

Σ = Pa² + Pb².

"Adiabatic" means reversible and without heat exchange, so the total entropy S is constant. "Subcritical" means that the film stays on the antipolar branch. In equilibrium this requires a field below the switching field, where antipolar and polar states have equal G. When the switch is discontinuous (a < 2g/3, shown below), a metastable antipolar state can survive up to a higher stability limit.

**What happens: the field removes dipolar order**

The entropy is minus the temperature derivative of the free energy at fixed E. Since G is stationary in Pa and Pb, their own changes with temperature contribute nothing to this derivative. Only the explicit dependence through a remains:

S = C ln T − (a0/2)Σ + constant.

A smaller Σ therefore means a larger dipolar entropy. To find how Σ responds to the field, separate the mean p from the staggered part q:

Pa = p + q, Pb = p − q, P = 2p.

Then

Σ = 2(p² + q²),
Pa Pb = p² − q²,
Pa⁴ + Pb⁴ = 2(p⁴ + 6p²q² + q⁴),

G = (a + g)p² + (a − g)q² + (b/2)(p⁴ + 6p²q² + q⁴) − 2Ep.

Stationarity in q gives

0 = 2q[(a − g) + 3bp² + bq²].

The antipolar branch has q ≠ 0, so the bracket vanishes. At zero field p = 0, and the staggered polarisation is q0, with

q0² = (g − a)/b.

This state exists for a < g, that is, below the Néel temperature T0 + g/a0. In a field,

q² = q0² − 3p².

Inserting this into Σ gives the central result:

Σ = 2p² + 2q0² − 6p² = 2q0² − 4p² = 2q0² − P².

At fixed temperature the field induces P and lowers the summed squares by P². Within this quartic model the relation holds along the whole antipolar branch, not merely for weak fields.

**How far the branch extends**

Stationarity in p gives

E = (a + g)p + bp³ + 3bpq².

Substituting bq² = g − a − 3bp²,

E = (a + g)p + bp³ + 3(g − a)p − 9bp³ = (4g − 2a)p − 8bp³,

and, with p = P/2,

E = (2g − a)P − bP³.

The curvature of G in q is 4bq², which is positive. After q has been eliminated, stability in p requires dE/dP = 2g − a − 3bP² > 0. Thus P rises with E on the stable branch, and Σ falls steadily.

The branch can end in two ways. The slope dE/dP vanishes at P² = (2g − a)/(3b), while q vanishes at P² = 4(g − a)/(3b). The first comes earlier if a < 2g/3. The state then disappears abruptly at

E = (2/3)(2g − a)√[(2g − a)/(3b)].

For 2g/3 < a < g, q goes continuously to zero at p = q0/√3. The equation of state then gives

E = (q0/√3)[4g − 2a − 8(g − a)/3] = (q0/√3)(4g + 2a)/3.

At this end point Σ has fallen to one third of its initial value. Beyond it q = 0 and Σ = 2p², which grows with field, so the temperature stops falling there; a net cooling remains until Σ regains its initial value.

**Why opposite changes do not cancel**

For positive E, the aligned sublattice grows and the opposed one shrinks. To first order both magnitudes change by p, and the changes in their squares, +2q0p and −2q0p, cancel. The sign is decided at second order.

The quartic energy makes a sublattice stiffer as its magnitude increases. The aligned dipoles are pushed towards the stiff side of their well and the opposed dipoles towards the soft side, so the opposed sublattice loses more than the aligned one gains. In p and q, the induced polarisation adds 2p² to Σ, but the quartic coupling removes 6p² from the staggered part.

Changing this coupling shows what decides the sign. Replace 6p²q² by kp²q², with everything else fixed. Stationarity in q becomes q² = q0² − (k/2)p², so the change in Σ is

2p² − kp² = (2 − k)p².

With k = 0 the staggered order is untouched and Σ rises. With k = 2 the quartic energy depends on p² + q² alone, and the two contributions cancel. Cooling requires k > 2, and independent quartic wells on the two sublattices give k = 6. In terms of Pa and Pb, the modified quartic energy is (b/32)[(2 + k)(Pa⁴ + Pb⁴) + (12 − 2k)Pa²Pb²], so lowering k weakens the stiffening of each well and adds a quartic coupling between the sublattices. For any k > 0 the opposed sublattice loses more than the aligned one gains, but Σ falls only if the excess loss exceeds about p²/q0. A field opposing half the dipoles is therefore not a sufficient explanation; the stiffening of the individual wells must also be strong enough compared with the quartic coupling between them.

**From greater disorder to a lower temperature**

Let the film start at T1 without field and end at T2 in field E. Equal total entropies give

C ln(T2/T1) = (a0/2)[Σ(T2,E) − Σ(T1,0)].

The final Σ belongs to the final temperature, so the isothermal result does not by itself settle the sign. One more step is needed. At fixed E, differentiate the equation of state with respect to a:

0 = −P + (2g − a − 3bP²)(∂P/∂a),

∂P/∂a = P/(2g − a − 3bP²) > 0.

From Σ = 2(g − a)/b − P²,

∂Σ/∂a = −2/b − 2P(∂P/∂a) < 0.

Because a rises with temperature, Σ falls and S rises with temperature at fixed field. At T1 the field has raised S by a0P²/2. Restoring the original entropy therefore requires T2 < T1. Cooling does not destabilise the branch: both end-point fields above rise as a falls, the second because its derivative with respect to a is proportional to −a, and a is positive in that regime.

For a small temperature change, first find the zero-field heat capacity. Since Σ(T,0) = 2(g − a)/b, its temperature derivative is −2a0/b, and

C_E = T(∂S/∂T) = C + T a0²/b.

Balancing C_E ΔT/T against the entropy gain a0P²/2 gives

ΔT ≈ −T a0P²/(2C_E).

In weak fields P ≈ E/(2g − a), so the cooling grows as E². Removing the field reversibly warms the film by the same route. A refrigeration cycle must therefore absorb heat with the field on and reject it with the field off.

**A laboratory criterion for the sign**

The Maxwell relation is (∂S/∂E)_T = (∂P/∂T)_E. On the antipolar branch the derivative found above gives

(∂P/∂T)_E = a0P/(2g − a − 3bP²) > 0.

Thus, at constant field, induced polarisation that increases on warming implies cooling when the field is raised. This criterion does not need the Landau form. It is local in field: the net entropy change is the integral of (∂P/∂T)_E over the whole field range, plus the jump at any discontinuous switch, so the sign at the final field alone does not fix the net sign once a transition has been crossed. It does need reversible data and the same mechanical conditions in the polarisation and temperature measurements.

It also shows one way the model can fail. If g varies with temperature at rate g′, the entropy acquires the term −g′PaPb. Since PaPb = p² − q² = P² − q0², the isothermal entropy change becomes (a0/2 − g′)P². Cooling then requires a0 > 2g′.

**How large: a 100 nm film at 300 K**

The example uses round parameters:

a0 = 1.25×10⁶ m/(F K), T0 = 380 K,
g = 1.5×10⁸ m/F, b = 6.25×10⁹ m⁵/(C² F),
C = 3.00 J/(cm³ K).

At 300 K, a = −1.0×10⁸ m/F, and therefore

q0² = 2.5×10⁸/(6.25×10⁹) = 0.040 C²/m⁴,

so q0 = 20 µC/cm². The Néel temperature is 500 K.

A field of 0.25 MV/cm changes the sublattices to 22.50 and −15.77 µC/cm². One has grown by 2.50 and the other has shrunk by 4.23 µC/cm². The total is P = 6.725 µC/cm², and

Σ = 800 − 6.725² ≈ 754.8 (µC/cm²)².

For the same field, the couplings k = 0, 2 and 6 (the last being the original model) change Σ by +403, 0 and −45 (µC/cm²)². Direct minimisation of G in Pa and Pb tested the sum rule at six fields from zero to 95% of the end-point field, both for this film and for a = 0.8g. It agreed to within 10⁻⁶ (µC/cm²)².

In SI units P² = 0.00452 C²/m⁴. The isothermal entropy gain is

a0P²/2 = 0.625×10⁶ × 0.00452 ≈ 2.83×10³ J/(m³ K),

or 2.83 mJ/(cm³ K). With C_E = 3.075 J/(cm³ K),

ΔT ≈ −300 × 0.00283/3.075 ≈ −0.28 K.

Solving the full entropy balance gives −0.275 K. An independent solution, using numerical temperature derivatives of the minimised free energy, gives the same value.

The temperature changes at 0.05, 0.10, 0.15 and 0.20 MV/cm are −0.010, −0.039, −0.090 and −0.166 K. The first doubling of field gives nearly the expected factor of four. At higher fields the cooling grows faster than E², because the term −bP³ in the equation of state makes the antipolar film softer.

The same field applied at 520 K, above the Néel temperature, warms the film by 1.06 K. There Pa = Pb = p, so Σ = 2p² starts from zero and must rise. The operating temperature therefore determines the sign as well as the size. At this field the sign changes already near 465 K, below the Néel temperature, because there the field drives the film into the polar state and Σ regains its initial value (E = 2gq0, derived below).

**What changes at switching**

The equilibrium switching field is 0.295 MV/cm, and the antipolar state can persist up to 0.3895 MV/cm. The chosen 0.25 MV/cm is below both. At the switching field Σ is 732 (µC/cm²)² in the antipolar state but 461 (µC/cm²)² in the polar state. A reversible switch would therefore absorb heat and cool this model film further: the reversible change from 300 K is −0.40 K at 0.29 MV/cm and −1.96 K at 0.31 MV/cm, although (∂P/∂T)_E is negative in the polar state. Subcritical operation is sufficient for cooling, but it is not necessary.

In the polar state q = 0, Σ = 2p² and

E = (a + g)p + bp³.

At fixed temperature Σ regains its initial value when p = q0. Since bq0² = g − a, this occurs at

E = (a + g)q0 + (g − a)q0 = 2gq0 = 0.60 MV/cm.

The practical objection to switching is hysteresis. On decreasing field, the polar state becomes unstable at 0.154 MV/cm. At the equilibrium switching field, the sums above imply P ≈ 8.3 µC/cm² before the jump and √(2 × 461) ≈ 30.4 µC/cm² after it, a difference of 22 µC/cm². If both transitions wait for their stability limits, the loop area is of order

22 µC/cm² × (0.3895 − 0.154) MV/cm ≈ 5 J/cm³.

This estimate holds the polarisation difference fixed. Divided by C, it corresponds to about 1.7 K of heating per unipolar cycle, and twice that for a bipolar cycle, which passes through two loops. Nucleation can reduce the loss by triggering the transitions earlier.

**Comparison with real films**

The parameters are in the rough regime of antiferroelectric lead zirconate films, which switch at a few tenths of a MV/cm and order near 500 K. They are not a fit. In particular, the paraelectric susceptibility 2/(a + g) has its Curie–Weiss temperature at T0 − g/a0 = 260 K and gives a relative permittivity of only about 750 at the Néel temperature. Bulk lead zirconate has its Curie–Weiss temperature a few tens of kelvin below the transition and a much larger peak, so the values at 465 K and 520 K belong to the model only. The model also assumes that the field lies along the sublattice dipoles, whereas the antipolar displacements of lead zirconate lie along pseudocubic ⟨110⟩ directions and need not be parallel to the field in a film. If the field is normal to the dipoles and each sublattice has the quartic energy (b/4)(Px⁴ + Pz⁴) + (b12/2)Px²Pz², then k = 2b12/b and ΔΣ = P²(1 − b12/b)/2. The sum rule does not apply. Dipoles along x are stable only for b12 > b, because the curvature for a staggered z component is proportional to a − g + b12q0² = (b12 − b)q0². There ΔΣ is negative and its size depends on the anisotropy. Dipoles along x and along z have equal energy at zero field, and their stiffness against a uniform polarisation along the field is a + g + b12q0² and a + g + 3bq0² respectively. For b < b12 < 3b the normal orientation therefore has the lower G in a weak field, and the collinear branch is only metastable unless another anisotropy holds it. For the example film it loses stability near 0.15 MV/cm for b12 = 1.05b and near 0.26 MV/cm for b12 = 1.2b, below the switching field. For b12 < b the dipoles turn to the diagonal between x and z, and ΔΣ is again negative. For b12 = 0.7b and the example film at 300 K it is −0.37P² in weak fields, with P the component along the field; the factor depends on a and g and reaches −0.56 at 490 K. The positive sign needs an additional anisotropy, such as substrate strain, that holds the dipoles normal to the field although b12 < b. The model's weak-field susceptibility, 1/(2g − a) = 2.5×10⁻⁹ F/m, corresponds to a relative permittivity near 280, which is on the high side. With a0, temperature and field held fixed, weak-field cooling varies as the square of this number. A permittivity of 150 would reduce it to about 0.3 of the model value. With the Néel temperature, a0 and b kept, this needs g ≈ 5×10⁸ m/F, which raises the switching field to about 1.0 MV/cm and makes the Curie–Weiss temperature negative, so the model cannot match all of these properties at once.

Real lead zirconate also has a first-order transition. A simple way to represent one is to add (c/6)(Pa⁶ + Pb⁶), with c > 0 and possibly b < 0. Let φ be the energy of one sublattice without its coupling and field terms. Subtracting the two equations of state gives

φ′(q + p) + φ′(q − p) = 2gq.

At zero field φ′(q0) = gq0. Expanding to order p², with q = q0 + δ and derivatives taken at q0,

δ = −φ‴p²/[2(φ″ − g)].

The zero-field condition is a − g = −bq0² − cq0⁴. It gives

φ″ − g = 2bq0² + 4cq0⁴,
q0φ‴ = 6bq0² + 20cq0⁴.

The change in Σ is 2p² + 4q0δ, which becomes

ΔΣ = −P²(b + 4cq0²)/(b + 2cq0²).

Local stability requires b + 2cq0² > 0. The numerator is then positive as well, so the weak-field sign survives a first-order transition in this extended model. For b = −2×10⁹ m⁵/(C² F) and c = 2×10¹¹ m⁹/(C⁴ F), numerical minimisation at 0.01 MV/cm gives ΔΣ = −2.14P², in agreement with the formula. This is a comparison at equal P. At equal field the induced P also changes.

Antiferroelectric-like zirconia films in gate stacks need separate treatment. Their double loops can arise from a field-induced change between a nonpolar and a polar phase, without two pre-existing antiparallel sublattices. The sum rule should not be transferred to them; (∂P/∂T)_E should be measured over the whole field range, together with the entropy jump at the field-induced transition.

**What to do in a device**

*Check whether the film is adiabatic.* For a film insulated on top and attached to an ideal heat sink below, the slowest thermal decay time is

t = 4d²C/(π²κ).

With thickness d = 100 nm and a rough conductivity κ = 1 W/(m K), t is about 12 ns. The full temperature drop needs a field rise much shorter than this, yet slow enough for the polarisation to follow reversibly. During a 1 µs linear rise, the film stays close to the substrate temperature. The lag is roughly the cooling rate times t. At the end of the ramp this rate is more than twice its mean value of 0.275 K/µs, so the lag reaches about 7 mK averaged over the film and 10 mK at the insulated surface. The effect then appears as heat drawn from the substrate. A thicker or thermally isolated film relaxes more slowly. These numbers belong to the ideal sink and a bare top surface. With rough bulk-like thermal data and no boundary resistances, the mean lag after the 1 µs rise is about 15 mK for a film between 50 nm and 100 nm of platinum on silicon, about 30 mK on SrTiO3, and about 40 mK if 300 nm of SiO2 lies under the platinum. Electrodes also share the cooling: after a 1 ns rise the mean drop is about 0.25 K for the ideal sink and 0.23 K between the platinum layers.

*Protect the interfacial layer.* Without compensating interface charge, the electric displacement is continuous. A layer of relative permittivity 3.9 in series with the film would carry

E_layer = (P + ε0E)/(3.9ε0) ≈ 19.5 MV/cm.

This is about twice a rough breakdown field of 10 MV/cm, although the film itself is at only a quarter of its rough breakdown field of 1 MV/cm. The example is therefore unsuitable for a stack with such a layer. Metal electrodes without a low-permittivity layer avoid this overload. Otherwise P must be reduced, and the cooling falls roughly as P².

*Account for heating and strain.* One field rise, treated as a quarter of a sinusoidal cycle, dissipates about (π/4)PE times the loss tangent. With a loss tangent of 0.01 this produces about 0.004 K of heating, or 1.6% of the cooling. This is a low-frequency value and may be too small for a rise of a few nanoseconds. A 1 ns rise also needs a charging current of about 7 kA/cm². If the field is applied as a step, the energy PE − ∫E dP ≈ 0.8 J/cm³ per film volume is dissipated, about as much as the cooling heat, so it must be released in a resistance away from the film. A leakage current density of 10⁻⁶ A/cm² heats an isolated film at 0.083 K/s. This is negligible during a nanosecond pulse, but it would cancel the cooling after about 3 s at constant field. Thermal-mismatch strain can alter the effective a0 by about 5%, for a biaxial modulus of 150 GPa, a mismatch of 5×10⁻⁶ per K and a sublattice electrostriction coefficient Q of 0.02 m⁴/C². The biaxial stress σ, which is the modulus times the mismatch strain, adds a term of size 2Qσ(Pa² + Pb²) to G and so shifts a by 4Qσ. The sign of this shift depends on the film and substrate. The mismatch applies when film and substrate are heated together. During an adiabatic pulse the substrate holds the strain fixed, and the film's own expansion coefficient takes its place, which gives about 8% for 8×10⁻⁶ per K. Clamping also adds a term MQ²Σ² to G, with M the biaxial modulus; for these values it changes the weak-field result from ΔΣ = −P² to about −0.93P². These are size estimates, not predictions for a particular film.

The numerical output below gives the values used in the example.

Computed values

```
a0: 1.250e+06 m/(F K)
T0: 380.0 K
coupling g: 1.500e+08 m/F
quartic coefficient b: 6.250e+09 m^5/(C^2 F)
heat capacity C: 3.00 J/(cm3 K)
start temperature: 300.0 K
a at start: -1.000e+08 m/F
Neel temperature: 500.0 K
applied field: 0.250 MV/cm
q0: 20.000 uC/cm2
Pa in field: 22.496 uC/cm2
Pb in field: -15.771 uC/cm2
growth of aligned sublattice: 2.496 uC/cm2
shrinkage of opposed sublattice: 4.229 uC/cm2
total P in field: 6.725 uC/cm2
summed squares, zero field: 800.00 (uC/cm2)^2
summed squares, in field at 300 K: 754.77 (uC/cm2)^2
change of summed squares for k=0: 403.34 (uC/cm2)^2
change of summed squares for k=2: 0.00 (uC/cm2)^2
change of summed squares for k=6: -45.23 (uC/cm2)^2
isothermal entropy change: 2.827 mJ/(cm3 K)
adiabatic temperature change at 0.05 MV/cm: -0.0096 K
adiabatic temperature change at 0.10 MV/cm: -0.0389 K
adiabatic temperature change at 0.15 MV/cm: -0.0898 K
adiabatic temperature change at 0.20 MV/cm: -0.1661 K
adiabatic temperature change at 0.25 MV/cm: -0.2751 K
same at applied field, derived law: -0.2751 K
same, small-change estimate: -0.2758 K
zero-field heat capacity C_E: 3.075 J/(cm3 K)
dP/dT at applied field: 0.02667 uC/(cm2 K)
paraelectric start temperature: 520.0 K
paraelectric temperature change: 1.0637 K
equilibrium switching field at start: 0.2950 MV/cm
equilibrium switching field at end: 0.2952 MV/cm
stability limit of antipolar state: 0.3895 MV/cm
return field of polar state: 0.1540 MV/cm
field where polar sum regains start value: 0.6000 MV/cm
antipolar sum at switching: 731.87 (uC/cm2)^2
polar sum at switching: 461.48 (uC/cm2)^2
sextic test: b: -2.00e+09 m^5/(C^2 F)
sextic test: c: 2.00e+11 m^9/(C^4 F)
sextic test: change of sum / P^2: -2.140 (no unit)
film thickness: 100 nm
thermal conductivity (rough): 1.0 W/(m K)
heat-flow time to substrate: 12.2 ns
loss tangent (rough): 0.010 (no unit)
heating by dielectric loss in one rise: 0.0044 K
leakage current density (rough): 1.0e-06 A/cm2
leakage heating rate: 0.083 K/s
mismatch-strain share of a0: 4.8 %
film breakdown field (rough): 1.0 MV/cm
interfacial layer relative permittivity: 3.9 (no unit)
field in interfacial layer: 19.5 MV/cm
layer breakdown field (rough): 10.0 MV/cm
```
